# At what temperature does a defect population freeze in on cooling?: a numerical check

```python
# Freeze-in of a defect population during cooling at constant rate q.
# Result under test: with relaxation time tau = tau0*exp(Ea/kT), the population
# freezes near Tf, where tau(Tf) = k*Tf^2/(Ea*q).  With x = Ea/(k*Tf):
#   x = 2*W(0.5*sqrt(Ea/(k*q*tau0))), W = Lambert function.
# For c_eq ~ exp(-Ef/kT) and r = Ef/Ea the final population is
#   c_eq(Tf)*Gamma(1+r)*(1 + (2r/x)*(1 - digamma(1+r))) up to order 1/x^2.
# Example: minority anion vacancies in NaCl with divalent cation dopants.
# Energies are in eV, temperatures in K, times in s, lengths in m.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import lambertw, gamma, digamma, expn

k = const.k / const.e

# Rough typical parameters of the example
Ea = 0.80               # anion-vacancy migration energy
Ef = 2.40               # Schottky formation energy
entropy = 8.0           # Schottky formation entropy in units of k
dopant = 1.0e-7         # divalent cations per cation site
jump = 0.40e-9          # jump distance on the anion sublattice
attempt = 5.0e12        # attempt frequency, 1/s
spacing = 10.0e-6       # distance between plane sinks
q = 1.0                 # cooling rate, K/s
bind_dopant = 0.60      # dopant - cation vacancy binding energy
bind_pair = 0.70        # anion - cation vacancy binding energy
permittivity = 6.0      # relative static permittivity

r = Ef / Ea
D0 = 12 * jump**2 * attempt / 6
tau0 = spacing**2 / (np.pi**2 * D0)
site_density = np.sqrt(2) / jump**3


def tau(T):
    return tau0 * np.exp(Ea / (k * T))


def freeze_temperature(energy, prefactor, rate):
    x_value = 2 * lambertw(0.5 * np.sqrt(energy / (k * rate * prefactor))).real
    return energy / (k * x_value)


def freeze_root(rate):
    # direct numerical solution of the freezing criterion
    return brentq(lambda T: np.log(tau(T) * Ea * rate / (k * T**2)),
                  200, 1500, xtol=1e-10)


Tf = freeze_temperature(Ea, tau0, q)
x = Ea / (k * Tf)
assert abs(Tf - freeze_root(q)) < 1e-6

# The criterion means that tau grows by one second per second
dt = 0.01
growth = (tau(Tf - q * dt) - tau(Tf + q * dt)) / (2 * dt)
assert abs(growth - 1) < 1e-5

# Sensitivity to the cooling rate, by differences of numerical roots
step = 1e-3
slope_num = (freeze_root(q * np.exp(step)) - freeze_root(q * np.exp(-step))) / (2 * step)
slope = Tf / (x + 2)
assert abs(slope_num / slope - 1) < 1e-4

# Relaxation still to come at Tf, by quadrature over the cooling path
u_f = quad(lambda T: 1 / (q * tau(T)), 100, Tf, epsabs=1e-12, limit=200)[0]
u_closed = Ea / (k * q * tau0) * expn(2, x) / x
assert abs(u_f / u_closed - 1) < 1e-7
assert abs(u_f - (1 - 2 / x + 6 / x**2)) < 24 / x**3


def final_ratio(ratio, xf):
    # integral solution of the rate equation, relative to c_eq(Tf)
    def integrand(y):
        z = xf + y
        u = xf**2 * np.exp(xf) * expn(2, z) / z
        return (xf / z)**2 * np.exp(-y * (1 + ratio) - u)
    return quad(integrand, -6, 40, points=[-3, -1, 1, 5], limit=300,
                epsabs=1e-12, epsrel=1e-11)[0]


def final_formula(ratio, xf):
    return gamma(1 + ratio) * (1 + 2 * ratio / xf * (1 - digamma(1 + ratio)))


# The corrected gamma law for several energy ratios, and the order of its error
for test_r in (0.5, 1.0, 2.0, 3.0):
    assert abs(final_ratio(test_r, 100.0) / final_formula(test_r, 100.0) - 1) < 3e-3
error_100 = final_ratio(1.0, 100.0) - final_formula(1.0, 100.0)
error_200 = final_ratio(1.0, 200.0) - final_formula(1.0, 200.0)
assert 3.5 < error_100 / error_200 < 4.5

# Direct integration of the rate equation; c is in units of c_eq(Tf)
T_start, T_end = 800.0, 300.0
duration = (T_start - T_end) / q


def c_rel(T):
    return np.exp(-Ef / k * (1 / T - 1 / Tf))


def cool(c_initial):
    def rhs(t, c):
        T = T_start - q * t
        return -(c - c_rel(T)) / tau(T)
    run = solve_ivp(rhs, (0, duration), [c_initial], method="Radau",
                    rtol=1e-8, atol=1e-9)
    assert run.success
    return run.y[0, -1]


F = cool(c_rel(T_start))
F_empty = cool(0.0)
assert abs(F_empty / F - 1) < 1e-5          # memory of the start is lost
assert abs(final_ratio(r, x) / F - 1) < 1e-5
F_formula = final_formula(r, x)
assert abs(F_formula / F - 1) < 0.03        # neglected terms of order 1/x^2


def fictive(factor):
    return Tf / (1 - np.log(factor) / (r * x))


T_star = brentq(lambda T: np.log(c_rel(T) / F), 300, 900)
assert abs(fictive(F) - T_star) < 1e-6
assert abs(fictive(F_formula) - T_star) < 1.0

# Diffusion between plane sinks: finite differences on half of the plate
N = 60
h = 0.5 / N
M = (np.diag(-2 * np.ones(N)) + np.diag(np.ones(N - 1), 1)
     + np.diag(np.ones(N - 1), -1))
M[-1, -2] = 2
M /= (np.pi * h)**2
boundary = np.zeros(N)
boundary[0] = 1 / (np.pi * h)**2


def plate_rhs(t, c):
    T = T_start - q * t
    return (M @ c + boundary * c_rel(T)) / tau(T)


plate = solve_ivp(plate_rhs, (0, duration), np.full(N, c_rel(T_start)),
                  method="BDF", rtol=1e-6, atol=1e-7,
                  jac=lambda t, c: M / tau(T_start - q * t))
assert plate.success
c_end = plate.y[:, -1]
plate_mean = 2 * h * (c_rel(T_end) / 2 + c_end[:-1].sum() + c_end[-1] / 2)
odd = np.arange(1, 200, 2)
mode_factor = 8 / np.pi**2 * np.sum(odd**(-2.0 - 2 * r))
assert abs(plate_mean / F / mode_factor - 1) < 0.01


# Size of neglected effects
def schottky(T):
    return np.exp(entropy - Ef / (k * T))


def anion_vacancies(T, neighbours):
    # charge neutrality with intrinsic vacancies and dopant binding
    K = schottky(T)
    bind = neighbours * np.exp(bind_dopant / (k * T))

    def neutrality(log_v):
        v = np.exp(log_v)
        return v - dopant / (1 + bind * v) - K / v
    low = 0.5 * np.log(K)
    high = np.log(dopant + np.sqrt(K))
    return K / np.exp(brentq(neutrality, low, high, xtol=1e-12))


T_grid = np.linspace(350, 900, 1101)
x_grid = Ea / (k * T_grid)
u_grid = Ea / (k * q * tau0) * expn(2, x_grid) / x_grid
weight = np.exp(-u_grid) / (q * tau(T_grid))
c_simple = trapezoid(weight * schottky(T_grid) / dopant, T_grid)
c_intrinsic = trapezoid(weight * np.array([anion_vacancies(T, 0) for T in T_grid]), T_grid)
c_bound = trapezoid(weight * np.array([anion_vacancies(T, 12) for T in T_grid]), T_grid)
c_f = schottky(Tf) / dopant
assert abs(c_simple / (F * c_f) - 1) < 1e-3
assert c_simple < 0.1 * dopant              # the anion vacancies left at the end are a minority

T_cross = brentq(lambda T: np.log(schottky(T) / dopant**2), 300, 1200)
pair_ratio = 6 * dopant * np.exp(bind_pair / (k * Tf))
pair_shift = freeze_temperature(Ea, tau0 * (1 + pair_ratio), q) - Tf
screening = np.sqrt(permittivity * const.epsilon_0 * const.k * Tf
                    / (const.e**2 * dopant * site_density))
assert screening < 0.1 * spacing


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("NaCl anion vacancies, rough typical parameters")
show("Migration energy Ea", Ea, "eV", ".2f")
show("Schottky energy Ef", Ef, "eV", ".2f")
show("Schottky entropy / k", entropy)
show("Dopant site fraction", dopant)
show("Jump distance", jump * 1e9, "nm", ".2f")
show("Attempt frequency", attempt, "1/s")
show("Sink spacing", spacing * 1e6, "um")
show("Cooling rate q", q, "K/s")
show("Diffusion prefactor D0", D0 * 1e4, "cm2/s")
show("Relaxation prefactor tau0", tau0, "s")
show("Ea/(k q tau0)", Ea / (k * q * tau0))
show("x = Ea/(k Tf)", x, "", ".3f")
show("Freeze-in temperature Tf", Tf, "K", ".1f")
show("Tf in Celsius", Tf - const.zero_Celsius, "C", ".1f")
show("tau at Tf", tau(Tf), "s", ".2f")
show("Numerical d tau/dt at Tf", growth, "", ".5f")
show("dTf/d ln q", slope, "K", ".2f")
show("Tf at q/10", freeze_root(q / 10), "K", ".1f")
show("Tf at 10q", freeze_root(10 * q), "K", ".1f")
show("Relaxation times left at Tf", u_f, "", ".4f")
show("Energy ratio r = Ef/Ea", r, "", ".3f")
show("Gamma(1+r)", gamma(1 + r), "", ".3f")
show("Final c / c_eq(Tf), corrected formula", F_formula, "", ".3f")
show("Final c / c_eq(Tf), rate equation", F, "", ".3f")
show("Same, started with no vacancies", F_empty, "", ".3f")
show("Fictive temperature T*, rate equation", T_star, "K", ".1f")
show("Fictive temperature T*, formula", fictive(F_formula), "K", ".1f")
show("T* - Tf", T_star - Tf, "K", ".1f")
show("c_eq(Tf), site fraction", c_f)
show("Final site fraction, one mode", F * c_f)
show("Anion site density", site_density * 1e-6, "cm^-3")
show("Final concentration, one mode", F * c_f * site_density * 1e-6, "cm^-3")
show("Plate mean / one mode, diffusion equation", plate_mean / F, "", ".4f")
show("Plate mean / one mode, mode sum", mode_factor, "", ".4f")
show("Plate mean concentration", plate_mean * c_f * site_density * 1e-6, "cm^-3")
print("Neglected effects")
show("Intrinsic crossover temperature", T_cross, "K", ".1f")
show("Final c factor at fixed tau, intrinsic vacancies", c_intrinsic / c_simple, "", ".3f")
show("Dopant-vacancy binding energy", bind_dopant, "eV", ".2f")
show("Final c factor at fixed tau, intrinsic + dopant binding", c_bound / c_simple, "", ".3f")
show("Vacancy-pair binding energy", bind_pair, "eV", ".2f")
show("Pairs per free anion vacancy at Tf", pair_ratio, "", ".3f")
show("Tf shift if pairs are immobile and their ratio stays fixed", pair_shift, "K", ".1f")
show("Relative permittivity", permittivity, "", ".1f")
show("Screening length at Tf", screening * 1e9, "nm", ".1f")
show("Tf for Ea = 0.75 eV", freeze_temperature(0.75, tau0, q), "K", ".1f")
show("Tf for Ea = 0.85 eV", freeze_temperature(0.85, tau0, q), "K", ".1f")
print("all good")
```

Running it gives:

```
NaCl anion vacancies, rough typical parameters
Migration energy Ea: 0.80 eV
Schottky energy Ef: 2.40 eV
Schottky entropy / k: 8
Dopant site fraction: 1e-07
Jump distance: 0.40 nm
Attempt frequency: 5e+12 1/s
Sink spacing: 10 um
Cooling rate q: 1 K/s
Diffusion prefactor D0: 0.016 cm2/s
Relaxation prefactor tau0: 6.333e-06 s
Ea/(k q tau0): 1.466e+09
x = Ea/(k Tf): 15.610
Freeze-in temperature Tf: 594.7 K
Tf in Celsius: 321.6 C
tau at Tf: 38.10 s
Numerical d tau/dt at Tf: 1.00000
dTf/d ln q: 33.77 K
Tf at q/10: 525.5 K
Tf at 10q: 683.4 K
Relaxation times left at Tf: 0.8917
Energy ratio r = Ef/Ea: 3.000
Gamma(1+r): 6.000
Final c / c_eq(Tf), corrected formula: 5.409
Final c / c_eq(Tf), rate equation: 5.418
Same, started with no vacancies: 5.418
Fictive temperature T*, rate equation: 617.0 K
Fictive temperature T*, formula: 617.0 K
T* - Tf: 22.3 K
c_eq(Tf), site fraction: 1.369e-10
Final site fraction, one mode: 7.416e-10
Anion site density: 2.21e+22 cm^-3
Final concentration, one mode: 1.639e+13 cm^-3
Plate mean / one mode, diffusion equation: 0.8109
Plate mean / one mode, mode sum: 0.8107
Plate mean concentration: 1.329e+13 cm^-3
Neglected effects
Intrinsic crossover temperature: 692.2 K
Final c factor at fixed tau, intrinsic vacancies: 0.933
Dopant-vacancy binding energy: 0.60 eV
Final c factor at fixed tau, intrinsic + dopant binding: 0.990
Vacancy-pair binding energy: 0.70 eV
Pairs per free anion vacancy at Tf: 0.513
Tf shift if pairs are immobile and their ratio stays fixed: 14.3 K
Relative permittivity: 6.0
Screening length at Tf: 87.7 nm
Tf for Ea = 0.75 eV: 559.6 K
Tf for Ea = 0.85 eV: 629.7 K
all good
```
